# Electron Affinities and the Interface Dipole: Comment on a Band-Alignment Argument

**The argument under review**

The manuscript considers a junction between GaAs and ZnSe and asks whether electrons meet a barrier on entering ZnSe. Its reasoning has three steps. The electron affinity $\chi$ is the energy from the conduction-band edge up to the vacuum level. The vacuum level is common to both materials at the junction. Hence the difference of the two affinities gives the conduction-band offset. With affinities of 4.07 eV for GaAs and 4.09 eV for ZnSe, the manuscript places the ZnSe conduction edge 0.020 eV below that of GaAs and concludes that there is no barrier.

The first step is a definition and is sound. The second needs examination, because a buried interface contains no vacuum. I first separate what an affinity says about a bulk solid from what it says about a surface.

**What an affinity contains**

Let $x$ run from semiconductor A to semiconductor B. All energies are electron energies, so an electrostatic potential $\phi$ contributes $U=-e\phi$, with $e>0$. The offsets are

$$
\Delta E_c=E_{c,B}-E_{c,A},\qquad \Delta E_v=E_{v,B}-E_{v,A}.
$$

They are taken just outside the atomic-scale interface region, before any slow band bending due to doping. I assume a laterally uniform, unstrained interface.

In each bulk, let $\bar U$ be the electrostatic electron energy averaged over a unit cell. The conduction edge lies at a material-specific distance $c$ from it:

$$
E_c=\bar U+c .
$$

This assumes that the bulk bands follow $\bar U$ rigidly. At a free surface, the energy rises from $\bar U$ to the vacuum level $E_{\rm vac}$ by a surface step $S=E_{\rm vac}-\bar U$. Therefore

$$
\chi=E_{\rm vac}-E_c=(\bar U+S)-(\bar U+c)=S-c .
$$

The affinity thus combines a bulk quantity, $c$, with a quantity belonging to one particular surface, $S$. Now compare the offset with the affinity difference. From the definition of $c$,

$$
\Delta E_c=(\bar U_B-\bar U_A)+(c_B-c_A).
$$

From $\chi=S-c$,

$$
\chi_A-\chi_B=(S_A-S_B)+(c_B-c_A).
$$

Subtracting the second line from the first removes the bulk terms:

$$
\Delta E_c=\chi_A-\chi_B+D,\qquad
D=(\bar U_B-\bar U_A)-(S_A-S_B).
$$

Anderson's rule, $\Delta E_c=\chi_A-\chi_B$, is the case $D=0$. It requires the electrostatic step across the real interface to equal the difference of two free-surface steps. Nothing in the definition of affinity enforces that equality.

**When the manuscript's rule is right**

Place two neutral solids with their free surfaces facing each other, and suppose that neither charge distribution changes. Poisson's equation is linear, so the potentials add. Choose zero energy in the vacuum in front of each facing surface. Deep inside A, solid A contributes $-S_A$ and solid B contributes zero, because this region lies on B's vacuum side. Deep inside B the total is $-S_B$, for the same reason. Hence

$$
\bar U_B-\bar U_A=-S_B-(-S_A)=S_A-S_B,
$$

and $D=0$. Anderson's rule therefore describes superposed, unmodified free surfaces. The common vacuum level is legitimate in that construction. The manuscript goes wrong when it carries the construction over to a bonded interface without asking what bonding does to the charge.

**The missing electrostatic step**

Let $\delta n(x)$ be the laterally averaged electron density of the real junction minus that of the superposed free surfaces. If ions move or are exchanged, their charge change is included too: an added positive charge $e$ counts as minus one electron. The extra charge density is $-e\,\delta n$. Poisson's equation for the extra potential is

$$
\frac{d^2\phi}{dx^2}=-\frac{(-e\,\delta n)}{\varepsilon_0}=\frac{e\,\delta n}{\varepsilon_0}.
$$

Multiplication by $-e$ gives the equation for the extra electron energy $u=-e\phi$:

$$
\frac{d^2u}{dx^2}=-\frac{e^2}{\varepsilon_0}\,\delta n .
$$

Take $x_1$ inside A and $x_2$ inside B, both beyond the rearranged region. Let the interface be neutral overall, so that $\int\delta n\,dx=0$, and let the extra field vanish at $x_1$. One integration shows that it then vanishes at $x_2$ as well. The step is found by integrating by parts:

$$
D=\int_{x_1}^{x_2}u'\,dx
=\big[x\,u'\big]_{x_1}^{x_2}-\int_{x_1}^{x_2}x\,u''\,dx .
$$

The bracket is zero because $u'$ vanishes at both ends. Inserting $u''$ turns the remaining minus sign into a plus:

$$
D=\frac{e^2}{\varepsilon_0}\int_{x_1}^{x_2}x\,\delta n(x)\,dx .
$$

Neutrality also makes this independent of the origin: replacing $x$ by $x-x_0$ subtracts $x_0\int\delta n\,dx=0$. The sign has a direct meaning. Electrons moved towards B leave positive charge on the A side and make B more repulsive for other electrons. The bands of B rise, and $D>0$.

The valence edge lies one gap $E_g$ below the conduction edge, so

$$
\begin{aligned}
\Delta E_v&=(E_{c,B}-E_{g,B})-(E_{c,A}-E_{g,A})\\
&=\Delta E_c+E_{g,A}-E_{g,B}\\
&=(\chi_A+E_{g,A})-(\chi_B+E_{g,B})+D .
\end{aligned}
$$

Both offsets shift by the same signed amount. Their difference, $\Delta E_c-\Delta E_v=E_{g,B}-E_{g,A}$, does not contain $D$. The dipole changes how the gap difference is shared between the two edges.

**Same affinities, different offsets**

The manuscript might reply that $D$ is itself fixed by the two affinities. A model calculation tests this. Each solid is a chain of 100 atomic planes with one electron per atom. Its hopping energies alternate between a strong value $s$ and a weak value $w$, and each chain ends on a strong bond. The planes interact through their mean electrostatic (Hartree) potential, which is solved self-consistently. Exchange, correlation and dispersion within the planes are left out.

The infinite chain has energies $E_0\pm\sqrt{s^2+w^2+2sw\cos k}$, where $E_0$ is the midgap energy. The square root is smallest at $\cos k=-1$, where it equals $|s-w|$. Both chains have $|s-w|=1.0$ eV and hence bulk gaps of 2.0 eV. Their midgap energies are $-5.0$ eV for A and $-5.8$ eV for B, relative to vacuum. The finite slabs give affinities of 3.994 and 4.796 eV, so Anderson's rule predicts $-0.802$ eV.

The chains are then joined by a bond of adjustable strength. In this junction the highest filled level belongs to A and the lowest empty level to B. Their separation is $E_{c,B}-E_{v,A}=\Delta E_c+E_{g,A}$, so subtracting the gap of A gives $\Delta E_c$. Separately, $D$ is found from the first moment of the charge rearrangement.

| Bond (eV) | $D$ (eV) | Anderson $+D$ (eV) | $\Delta E_c$ from levels (eV) |
|---:|---:|---:|---:|
| 0.0 | 0.000 | −0.802 | −0.802 |
| 0.6 | 0.215 | −0.588 | −0.588 |
| 1.2 | 0.479 | −0.323 | −0.324 |

The solids and their free surfaces are the same in all three rows; the interface bond alone is changed. The offset nevertheless moves by almost half an electronvolt. This counterexample is enough to refute the claim that affinities alone determine alignment.

The charge involved is small. At the 0.6 eV bond, 0.0081 electron per chain moves to the B side. Moving one electron per area of 0.16 nm² by one plane spacing, 0.15 nm, produces a step in electron energy of

$$
\frac{e^2}{\varepsilon_0}\frac{0.15\ {\rm nm}}{0.16\ {\rm nm^2}}
=18.1\ {\rm eV\,nm}\times0.94\ {\rm nm^{-1}}\approx17\ {\rm eV}.
$$

If the charge moved between the two facing planes alone, the step would be $0.0081\times17\approx0.14$ eV. The calculated 0.215 eV corresponds to an effective separation of about 1.6 spacings, so the rearrangement extends beyond those two planes.

**Which surface supplied the affinity?**

There is a second difficulty. A solid can have different affinities on differently prepared surfaces, because $S$ changes while $c$ does not. In the model, raising the end-atom energy of B by 0.6 eV lowers its affinity from 4.796 to 4.261 eV. Anderson's rule now predicts $3.994-4.261=-0.267$ eV instead of $-0.802$ eV.

If two such surfaces face each other without a bond, the treated one belonging to B, the levels do give $-0.267$ eV. That is the superposition limit again. If instead the treatment is applied to the remote outer surface of B, and the buried interface keeps its 0.6 eV bond, the offset remains $-0.588$ eV. Changing the affinity of an outer surface has not changed the buried alignment.

It follows that a dipole value has no meaning until its reference surfaces are named. Let $\chi_B'$ and $D'$ refer to the treated surface. The physical offset is the same in either description:

$$
\chi_A-\chi_B+D=\chi_A-\chi_B'+D' .
$$

Cancelling $\chi_A$ and solving for $D'$ gives

$$
D'=D+\chi_B'-\chi_B=0.215+4.261-4.796=-0.320\ {\rm eV}.
$$

Even the sign of the correction has changed, although the junction has not. Affinities from one surface preparation must not be combined with a dipole defined relative to another.

**Does Fermi-level alignment repair the argument?**

It does not. Let $\xi=E_c-E_F$ in each neutral bulk, far from the junction, where $E_F$ is the Fermi level. In equilibrium $E_F$ is uniform, so the distant conduction edges differ by $\xi_B-\xi_A$. This difference is the abrupt offset plus the total slow bending $W$, counted as the rise in electron energy from A to B:

$$
\xi_B-\xi_A=\Delta E_c+W,
$$

$$
W=\xi_B-\xi_A-(\chi_A-\chi_B)-D .
$$

At fixed bulk doping and temperature, any increase in $D$ is compensated by an equal and opposite change in the slow bending $W$. The distant edges stay where the doping puts them, but the local step at the interface changes. Transport across the junction is sensitive to that local step.

**The GaAs/ZnSe estimate**

For a simple interface dipole, let $N$ electrons per unit area move from a plane at $-d/2$ to one at $+d/2$. Then

$$
\int x\,\delta n\,dx=N\frac d2-N\left(-\frac d2\right)=Nd .
$$

If $N$ counts the total charge, including the polarization response, then $D=e^2Nd/\varepsilon_0$. If $N$ counts the transferred charge before the surroundings respond, an effective relative permittivity $\varepsilon_r$ represents that response:

$$
D=\frac{e^2Nd}{\varepsilon_0\varepsilon_r}.
$$

Using the total charge and also dividing by $\varepsilon_r$ would count the screening twice.

Take A as GaAs and B as ZnSe at 300 K, with rough typical gaps of 1.42 and 2.70 eV. As an illustration, 0.20 electron moves towards ZnSe in each interface cell of area 0.1598 nm², across one plane spacing of 0.1413 nm, with $\varepsilon_r=10$. The unscreened sheet charge has magnitude 20.1 µC/cm². The step is

$$
D=18.1\ {\rm eV\,nm}\times
\frac{0.20}{0.1598\ {\rm nm^2}}\times
\frac{0.1413\ {\rm nm}}{10}
=0.320\ {\rm eV},
$$

or $5.13\times10^{-20}$ J. The offsets become

$$
\Delta E_c=4.07-4.09+0.320=0.300\ {\rm eV},
$$

$$
\Delta E_v=(4.07+1.42)-(4.09+2.70)+0.320=-0.980\ {\rm eV}.
$$

Without the dipole they are $-0.020$ and $-1.300$ eV. Both edges of ZnSe then lie below those of GaAs, which is a staggered alignment. With the dipole, the GaAs gap lies inside the ZnSe gap, a straddling alignment. Reversing the transfer gives $-0.340$ and $-1.620$ eV, which is staggered again.

For the positive dipole, an electron at the GaAs conduction edge beside the interface faces a 0.300 eV barrier. With $k_BT=0.02585$ eV, the Boltzmann factor is

$$
\exp(-0.300/0.02585)\approx9\times10^{-6}.
$$

The manuscript's "no barrier" thus becomes a strong suppression of thermal emission. This factor is not a complete current: that would also need the carrier density at the interface, the velocities and the transmission probability. Where the GaAs band bends down towards the junction, electrons collect there, and the barrier measured from the distant GaAs edge is lower by that bending.

**How far the numbers can be trusted**

GaAs/ZnSe is a suitable real case because the lattices nearly match while the valences differ, so its offsets depend on interface composition. Counting valence electrons plane by plane, the two neutral (001) interfaces, one with a mixed As/Se plane and one with a mixed Ga/Zn plane, differ in dipole by 0.5 electron per cell times one plane spacing, which is 0.8 eV at $\varepsilon_r=10$. The chosen transfer of 0.20 electron is on that scale, but it is not a prediction for a particular sample. Real interfaces depart from the model first in their atomic structure. By the same counting an ideally abrupt (001) interface carries a net charge of half an electron per cell, of either sign according to the bonds formed, so the neutrality assumed above fails there; intermixing can both remove the net charge and set the dipole. A bulk-like permittivity is also doubtful across one atomic spacing. Changing $\varepsilon_r$ to 6 or 13, with the transferred charge fixed, gives $D=0.533$ or 0.246 eV. A rough error of 0.10 eV in each affinity, if independent, combines to 0.14 eV. That is seven times the magnitude of the manuscript's 0.020 eV offset, so even the sign of that offset was not secure.

Other corrections are smaller for these inputs. Matching ZnSe to GaAs requires an in-plane strain of $-0.26$ percent. Rough deformation potentials give shifts of about 8 meV for the conduction edge and 7 meV for the shear part of the valence edge. Warming by 50 K narrows one gap by roughly 22 meV; the offset change depends on how both materials' edges move.

For a doping of $10^{17}$ cm⁻³ and an assumed 0.50 eV of bending in ZnSe, the depletion width is 71 nm and the interface field is 0.14 MV/cm. With both sides n-type at this doping, the relation for $W$ gives only about 0.26 eV of total bending in equilibrium, so the assumed value represents a junction under applied bias. Across the 0.1413 nm dipole this field contributes 2.0 meV. That separation of scales justifies treating $D$ as abrupt. In neutral bulk GaAs at the same electron density, Fermi statistics correct the Fermi level by 2.1 meV relative to the Boltzmann estimate. This does not hold beside the interface, where the depleted ZnSe is balanced by electrons accumulated in GaAs. A semiclassical charge balance, which ignores quantization in that thin layer, puts the Fermi level there above the band edge, by about 24 meV in equilibrium and about 50 meV at the assumed bending, so Fermi statistics are needed.

Tunnelling through the barrier tip can be estimated if the ZnSe band falls away from the interface. Let an electron cross at energy $\eta$ below the tip, let $F$ be the slope of the band in energy per length, and let $\kappa=\sqrt{2m}/\hbar$, with $m$ the effective mass in ZnSe. The semiclassical tunnelling exponent for a triangular tip is

$$
2\kappa\int_0^{\eta/F}\sqrt{\eta-Fx}\,dx=\frac{4\kappa\eta^{3/2}}{3F}.
$$

Adding the thermal cost of reaching that energy gives

$$
G(\eta)=\frac{\Delta E_c-\eta}{k_BT}+\frac{4\kappa\eta^{3/2}}{3F}.
$$

Setting $dG/d\eta=0$ gives $2\kappa\eta^{1/2}/F=1/k_BT$. The tunnelling term is then $2\eta/(3k_BT)$, and

$$
G=\frac{\Delta E_c}{k_BT}-\frac{\eta}{3k_BT}.
$$

For the stated field and an effective mass of 0.16 free-electron masses, $\eta=18$ meV, and the exponential factor at this most favourable energy grows by $\exp[18/(3\times25.85)]\approx1.26$. The emitted current sums over all energies. In the same semiclassical estimate for a straight-sided tip, with full transmission above it, the current exceeds emission over the barrier alone by the factor

$$
1+\int_0^\infty \exp\!\left[\frac{\eta}{k_BT}-\frac{4\kappa\eta^{3/2}}{3F}\right]\frac{d\eta}{k_BT}\approx4 .
$$

This factor should be set against the barrier of the same junction. At the assumed bending the accumulated GaAs bends down by roughly 85 meV in the semiclassical estimate, so the tip stands about 0.215 eV above the distant GaAs edge and the Boltzmann factor from there is about $2.5\times10^{-4}$. A factor of four leaves a suppression of order $10^{-3}$: the barrier remains. Image-force lowering of the tip, some 20 to 30 meV in a classical estimate, is not included. The conclusion is limited to moderate doping. At fixed bending, heavier doping raises $F$, and $\eta\propto F^2$ at fixed temperature and mass. Heavier doping also raises the Fermi level; with both sides n-type near $10^{19}$ cm⁻³, the same estimate with parabolic bands puts it above the tip, and the step no longer blocks the current.

The mean field inside the dipole is 22.6 MV/cm, far above the roughly 0.4 MV/cm at which bulk GaAs breaks down. The two are not directly comparable. The whole dipole step is only 0.320 eV, or 0.23 of the GaAs gap. An electron passing from the ZnSe conduction edge into GaAs gains the conduction offset, 0.300 eV, which is too little to create an electron–hole pair by impact.

**Required revision**

The affinity difference may stay in the manuscript as a starting estimate, with the surfaces that supplied the affinities identified. The claim that electrons meet no barrier should be withdrawn. To restore a definite claim, the manuscript needs a measured offset, or a calculation of the band alignment at the actual bonded interface. The numerical output lists the main values used in this comment; the remaining inputs are set in the program.

## Computed values

```
MODEL: two chains, self-consistent Hartree
Plane spacing 0.15 nm; area per chain 0.16 nm^2
A: midgap -5.0, hoppings 2.4, 1.4 eV
B: midgap -5.8, hoppings 2.0, 1.0 eV
Atomic planes in each slab: 100
Affinities A, B: 3.994, 4.796 eV
Gaps A, B: 2.012, 2.007 eV
Anderson conduction offset: -0.802 eV
Bond 0.0 eV: electrons moved to B -0.00000
  D -0.000 eV; Anderson + D -0.802 eV
  offsets from levels: dEc -0.802, dEv -0.798 eV
Bond 0.6 eV: electrons moved to B 0.00810
  D 0.215 eV; Anderson + D -0.588 eV
  offsets from levels: dEc -0.588, dEv -0.583 eV
Bond 1.2 eV: electrons moved to B 0.01811
  D 0.479 eV; Anderson + D -0.323 eV
  offsets from levels: dEc -0.324, dEv -0.319 eV
End-atom shift on treated B surface: 0.6 eV
Affinity of treated B surface: 4.261 eV
Anderson with treated affinity: -0.267 eV
Unbonded treated pair, dEc from levels: -0.267 eV
Bond 0.6 eV, outer B surface treated: dEc -0.588 eV
EXAMPLE: GaAs (A) / ZnSe (B), rough typical inputs
Temperature 300 K; kT 0.02585 eV
GaAs: affinity 4.07 eV, gap 1.42 eV
ZnSe: affinity 4.09 eV, gap 2.70 eV
Lattice constants: 0.5653, 0.5668 nm
Interface cell 0.1598 nm^2; distance 0.1413 nm
Electrons moved per cell 0.20; eps_r 10
Sheet charge magnitude: 20.1 uC/cm^2
Dipole step D: 0.320 eV = 5.13e-20 J
Anderson: dEc -0.020, dEv -1.300 eV
With +D: dEc 0.300, dEv -0.980 eV
With -D: dEc -0.340, dEv -1.620 eV
Boltzmann factor for +D barrier: 9.09e-06
NEGLECTED EFFECTS AND INPUT UNCERTAINTY
D for eps_r 6 and 13: 0.533, 0.246 eV
Affinity error: each 0.10, combined 0.14 eV
ZnSe in-plane strain: -0.26 percent
Strain shifts: Ec 8, Ev shear 7 meV
One gap, 50 K warmer: -22 meV
Doping 1e+17 cm^-3; ZnSe bending 0.50 eV
Depletion: width 71 nm, field 0.14 MV/cm
Doping bending across dipole: 2.0 meV
Tunnelling: depth below tip 18 meV, gain 1.26
GaAs n/Nc 0.23; Fermi correction 2.1 meV
Field inside dipole: 22.6 MV/cm
D / GaAs gap: 0.23
```
